# Charge current pumped by a precessing ferromagnet from its electric-field torkance

An electric field $\mathbf E$ in the plane of a magnetic film exerts on the magnetization a torque per area $T_i=\sum_j t_{ij}E_j$. The coefficient $t$, the torkance, has the unit $(\mathrm{J/m^2})/(\mathrm{V/m})=\mathrm{C/m}$. A sheet current $\mathbf K$ has the unit A/m, so a torkance times a rate has the dimension of a sheet current. The natural rate is the angular velocity of the magnetization direction $\mathbf m$,

$$\boldsymbol\omega=\mathbf m\times\dot{\mathbf m},\qquad \dot{\mathbf m}=\boldsymbol\omega\times\mathbf m ,$$

because $\mathbf T\cdot\boldsymbol\omega$ is the power per area that the torque delivers. This suggests $\mathbf K=\pm t^{T}\boldsymbol\omega$, with the superscript $T$ for the transpose.

Time reversal shows where the sign needs care. It reverses $\mathbf m$, $\boldsymbol\omega$ and $\mathbf K$, but leaves $\mathbf E$ unchanged, and also $\mathbf T$, which is the rate of change of an angular momentum. A reversible torque therefore has a torkance even in $\mathbf m$. If it makes no heat, the electrical work $\mathbf E\cdot\mathbf K$ equals the mechanical work $\mathbf T\cdot\boldsymbol\omega$, which selects the plus sign. For the part odd in $\mathbf m$ this energy argument is not available, and the sign must come from Onsager's relation. The result to be derived is

$$\boxed{\;K_i=\sum_j t_{ji}(-\mathbf m)\,(\mathbf m\times\dot{\mathbf m})_j\qquad(\mathbf E=0)\;}$$

so the even part enters with a plus sign and the odd part with a minus sign.

Let the film have normal $\mathbf z$, saturation magnetization $M_s$ and magnetic thickness $d$, with $\mathbf m$ uniform. The torque $\mathbf T$ is mechanical and has the same sign as $\mathbf M\times\mathbf B$. With $\gamma>0$ the angular momentum per area is $-M_sd\,\mathbf m/\gamma$. Setting its rate of change equal to $M_sd\,\mathbf m\times\mathbf B+\mathbf T$ and adding Gilbert damping $\alpha$ gives

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\frac{\gamma}{M_sd}\,t(\mathbf m)\mathbf E+\alpha\,\mathbf m\times\dot{\mathbf m}.$$

Here $\mathbf B=-(M_sd)^{-1}\partial F/\partial\mathbf m$ is the effective field of the free energy per area $F$. A torque along $\mathbf m$ cannot turn it, so $t$ is taken to satisfy $\mathbf m^{T}t(\mathbf m)=0$.

Onsager's relation applies to pairs of fluxes and forces whose products sum to the heat produced. At constant temperature this heat is the electrical work minus the rise of free energy:

$$q=\mathbf K\cdot\mathbf E-\dot F=\mathbf K\cdot\mathbf E+M_sd\,\mathbf B\cdot\dot{\mathbf m}.$$

The pairs are thus $(\mathbf K,\mathbf E)$ and $(\dot{\mathbf m},M_sd\,\mathbf B)$. The forces must vanish in equilibrium. For any chosen $\mathbf m$ this is arranged by a holding field that makes the total $\mathbf B$ parallel to $\mathbf m$; the component $\mathbf B_\perp$ perpendicular to $\mathbf m$ is then the departure from equilibrium. The direct action of the holding field on the electrons is neglected. Since every direction can be held in this way, the linear relation found at one $\mathbf m$ can be used at each point of an orbit, provided that the electrons relax much faster than $\mathbf m$ turns.

Write $[\mathbf m]$ for the matrix that acts as $[\mathbf m]\mathbf v=\mathbf m\times\mathbf v$. It is antisymmetric and linear in $\mathbf m$. With $A(\mathbf m)=1-\alpha[\mathbf m]$ the equation of motion becomes

$$A(\mathbf m)\,\dot{\mathbf m}=-\gamma[\mathbf m]\mathbf B-\frac{\gamma}{M_sd}\,t(\mathbf m)\mathbf E .$$

The eigenvalues of $A$ are $1$ and $1\pm i\alpha$, so it can be inverted. The response of $\dot{\mathbf m}$ to $\mathbf E$ is therefore

$$L^{mE}(\mathbf m)=-\frac{\gamma}{M_sd}\,A(\mathbf m)^{-1}t(\mathbf m).$$

The current is the rate of change of a charge displacement, which is even under time reversal, whereas $\mathbf m$ is odd. For two variables of opposite parity Onsager's relation carries a minus sign, and the response on one side is taken in the reversed state:

$$L^{Km}(\mathbf m)=-\left[L^{mE}(-\mathbf m)\right]^{T}
=\frac{\gamma}{M_sd}\,t(-\mathbf m)^{T}\left[A(-\mathbf m)^{T}\right]^{-1}.$$

The reversed state has every time-odd quantity reversed, including the holding field and any other magnetic layer. If a second magnet is present, $t(-\mathbf m)$ must be measured with that magnet reversed too.

Reversal and transposition each change the sign of $[\mathbf m]$, so together they restore it: $A(-\mathbf m)^{T}=(1+\alpha[\mathbf m])^{T}=1-\alpha[\mathbf m]=A(\mathbf m)$. Multiplying the response by the force $M_sd\,\mathbf B$ gives, at $\mathbf E=0$,

$$\mathbf K=\gamma\,t(-\mathbf m)^{T}A(\mathbf m)^{-1}\mathbf B_\perp .$$

The component of $\mathbf B$ along $\mathbf m$ has dropped out because $A^{-1}\mathbf m=\mathbf m$ and $t^{T}\mathbf m=0$.

The field can now be replaced by the motion it causes. At $\mathbf E=0$, $\dot{\mathbf m}=-\gamma A^{-1}[\mathbf m]\mathbf B$. Since $A$ is built from $[\mathbf m]$, the two commute, and

$$\mathbf m\times\dot{\mathbf m}=-\gamma A^{-1}\,\mathbf m\times(\mathbf m\times\mathbf B)=\gamma A^{-1}\mathbf B_\perp ,$$

where $\mathbf m\times(\mathbf m\times\mathbf B)=-\mathbf B_\perp$ was used. Insertion gives $\mathbf K=t(-\mathbf m)^{T}(\mathbf m\times\dot{\mathbf m})$, the boxed result. The factors $\gamma$, $M_sd$ and $A^{-1}$ have cancelled without an expansion in $\alpha$. Damping affects the current through the motion, not through the coefficient. As a numerical test of this algebra, a random torkance with both parities and $\alpha=0.3$ was put into the equation of motion. The current from Onsager's relation and that from the boxed formula differed by $1.8\times10^{-15}$ in model units, which is rounding error.

When $\mathbf E$ is also present, part of the motion is caused by $\mathbf E$ itself:

$$\boldsymbol\omega=\gamma A^{-1}\mathbf B_\perp-\frac{\gamma}{M_sd}[\mathbf m]A^{-1}t(\mathbf m)\mathbf E .$$

Solving for $\gamma A^{-1}\mathbf B_\perp$ and inserting it in $\mathbf K=L^{KE}\mathbf E+\gamma t(-\mathbf m)^{T}A^{-1}\mathbf B_\perp$ gives

$$\mathbf K=G\,\mathbf E+t(-\mathbf m)^{T}\boldsymbol\omega,\qquad
G=L^{KE}+\frac{\gamma}{M_sd}\,t(-\mathbf m)^{T}[\mathbf m]A^{-1}t(\mathbf m).$$

Here $G$ is the sheet conductance with $\mathbf m$ clamped, as setting $\boldsymbol\omega=0$ shows. In an open circuit $\mathbf K=0$, and the field that builds up is $\mathbf E=-G^{-1}t(-\mathbf m)^{T}\boldsymbol\omega$.

Torques are often measured per current instead of per field. At clamped $\mathbf m$ the torque is $\mathbf T=r(\mathbf m)\mathbf K$ with $r=tG^{-1}$. Onsager's relation for the conductance, $G(-\mathbf m)^{T}=G(\mathbf m)$, gives $r(-\mathbf m)^{T}=G(\mathbf m)^{-1}t(-\mathbf m)^{T}$, so the open-circuit field is

$$\mathbf E=-\,r(-\mathbf m)^{T}\boldsymbol\omega .$$

A torque per current therefore predicts an open-circuit voltage, and a torque per field predicts a short-circuit current.

The heat shows what separates the two parities. Take the scalar product of the equation of motion with $\boldsymbol\omega$. The left side vanishes because $\boldsymbol\omega\perp\dot{\mathbf m}$. On the right, $(\mathbf m\times\dot{\mathbf m})\cdot(\mathbf m\times\mathbf B)=\dot{\mathbf m}\cdot\mathbf B$ because $\mathbf m\cdot\dot{\mathbf m}=0$, and $|\boldsymbol\omega|=|\dot{\mathbf m}|$. Hence

$$M_sd\,\mathbf B\cdot\dot{\mathbf m}=\alpha\frac{M_sd}{\gamma}|\dot{\mathbf m}|^2-\mathbf T\cdot\boldsymbol\omega .$$

Adding $\mathbf K\cdot\mathbf E$, and writing $t=t_{\rm even}+t_{\rm odd}$, gives

$$q=\mathbf E\cdot G\mathbf E+\alpha\frac{M_sd}{\gamma}|\dot{\mathbf m}|^2-2\,\mathbf E\cdot t_{\rm odd}(\mathbf m)^{T}\boldsymbol\omega ,$$

since $t(-\mathbf m)-t(\mathbf m)=-2t_{\rm odd}(\mathbf m)$. The even part has cancelled: it converts electrical into mechanical work and back, as a motor and a generator do. The odd part changes the heat, upward or downward according to the relative sign of field and motion.

The total heat cannot be negative. For a conductance whose symmetric part is isotropic with value $G$, choose $\mathbf E$ and $\boldsymbol\omega$ along the directions that belong to the largest singular value $s$ of $t_{\rm odd}$. Then $GE^2-2sE\omega+\alpha(M_sd/\gamma)\omega^2\ge0$ must hold for all $E$ and $\omega$, which requires

$$s^2\le\frac{G\,\alpha\,M_sd}{\gamma}.$$

Here $\alpha$ is the whole damping at $\mathbf E=0$, including what the electrons contribute. A large odd torkance thus needs sufficient damping or conductance. For the random torkance above, the lowest eigenvalue of the heat form was $1.35\times10^{-2}$ with $s$ at 0.99 of the limit and $-1.38\times10^{-2}$ at 1.01, in model units, so the sign changes where the inequality says.

Both the reciprocity and the heat were also tested on electrons, where neither is put in by hand. The model is a square lattice with spin-orbit coupling and an exchange coupling to $\mathbf m$. Its density matrix relaxes towards the equilibrium of the momentary Hamiltonian, at fixed chemical potential. In one set of runs $\mathbf m$ was fixed, a weak electric field was applied, and the torque was recorded. In another the field was zero, $\mathbf m$ turned slowly, and the current was recorded. The current agreed with $t(-\mathbf m)^{T}\boldsymbol\omega$ to $5.6\times10^{-7}$ of its norm. With $t(+\mathbf m)$ in place of $t(-\mathbf m)$ the error was 1.90 times the norm. This size can be understood: the two rules differ by $2t_{\rm odd}$, and the norms of the odd and even parts were 0.0428 and 0.0140 in lattice units. If the parts are treated as orthogonal, the total norm is 0.0451 and the expected ratio is $2\times0.0428/0.0451=1.90$. In a run with field and rotation together, the cross term of the heat, computed as the work of both drives less its reversible part, was $-0.0415$ of the total, equal to the value from $-2\mathbf E\cdot t_{\rm odd}^{T}\boldsymbol\omega$ to the digits shown.

For a film that is isotropic in its plane, a simple torkance with one term of each parity is

$$\mathbf T=\tau_o\,\mathbf m\times(\mathbf z\times\mathbf E)+\tau_e\,\mathbf m\times[\mathbf m\times(\mathbf z\times\mathbf E)].$$

The first term is the field-like torque, odd in $\mathbf m$; the second is the damping-like torque, even in $\mathbf m$. Further angular terms allowed by symmetry are left out. One of them, the even term $\tau_2(\mathbf m\times\mathbf z)(\mathbf m\cdot\mathbf E)$, would add $\tau_2/2$ to $\tau_e$ in the direct current found below for a film magnetized in the plane. To find the current, take an arbitrary in-plane vector $\mathbf e$ and set $\mathbf u=\mathbf z\times\mathbf e$. The boxed result says that $\mathbf e\cdot\mathbf K$ equals the torque for field $\mathbf e$ and magnetization $-\mathbf m$, multiplied by $\boldsymbol\omega$. The odd term gives

$$-\tau_o(\mathbf m\times\mathbf u)\cdot(\mathbf m\times\dot{\mathbf m})=-\tau_o\,\mathbf u\cdot\dot{\mathbf m}=\tau_o\,\mathbf e\cdot(\mathbf z\times\dot{\mathbf m}),$$

and the even term gives

$$\tau_e[\mathbf m\times(\mathbf m\times\mathbf u)]\cdot(\mathbf m\times\dot{\mathbf m})=\tau_e(\mathbf m\times\mathbf u)\cdot\dot{\mathbf m}=\tau_e\,\mathbf e\cdot[\mathbf z\times(\mathbf m\times\dot{\mathbf m})].$$

Both use $(\mathbf m\times\mathbf a)\cdot(\mathbf m\times\dot{\mathbf m})=\mathbf a\cdot\dot{\mathbf m}$ and cyclic permutation of the triple product. Therefore

$$\mathbf K=\tau_o\,\mathbf z\times\dot{\mathbf m}+\tau_e\,\mathbf z\times(\mathbf m\times\dot{\mathbf m}).$$

With constant $\tau_o$ the first term is a total time derivative, so it carries no net charge over a closed orbit. The direct current comes from the damping-like torkance.

Let the equilibrium direction be $\mathbf x$, in the plane, with an applied field $B_0$ along $\mathbf x$ and an effective demagnetizing field $-B_dm_z\mathbf z$. To first order in the small components, and without damping,

$$\dot m_y=-\gamma(B_0+B_d)m_z,\qquad \dot m_z=\gamma B_0m_y .$$

The solution is $m_y=\theta_{\rm in}\cos\omega t$, $m_z=\theta_{\rm out}\sin\omega t$, with

$$\omega=\gamma\sqrt{B_0(B_0+B_d)},\qquad \theta_{\rm out}=\theta_{\rm in}\sqrt{\frac{B_0}{B_0+B_d}} .$$

The component of $\mathbf m\times\dot{\mathbf m}$ along $\mathbf x$ is $m_y\dot m_z-m_z\dot m_y=\omega\theta_{\rm in}\theta_{\rm out}$. As $\mathbf z\times\mathbf x=\mathbf y$, the mean current flows along $\mathbf y$:

$$K_{\rm dc}=\tau_e\,\omega\,\theta_{\rm in}\theta_{\rm out}.$$

It changes sign when the equilibrium magnetization and its field are reversed, because the mean of $\mathbf m\times\dot{\mathbf m}$ follows the equilibrium direction. To first order in the angles there is also an alternating current along $\mathbf x$, $K_x=-\tau_o\dot m_y+\tau_e\dot m_z$. The two rates are a quarter period apart, so the amplitude is

$$K_{\rm ac}=\omega\sqrt{(\tau_o\theta_{\rm in})^2+(\tau_e\theta_{\rm out})^2}.$$

Circular precession about the film normal is a different case. The mean of $\mathbf m\times\dot{\mathbf m}$ then lies along $\mathbf z$, and $\mathbf z\times\mathbf z=0$ removes the direct current. What remains to first order is $\mathbf K=\tau_o\,\mathbf z\times\dot{\mathbf m}-\tau_e\dot{\mathbf m}$, a rotating current of amplitude $\omega\theta\sqrt{\tau_o^2+\tau_e^2}$, with $\theta$ the cone angle.

For numbers, take 5 nm of platinum and 2 nm of CoFeB, with rough typical conductivities of $2.5\times10^6$ and $6\times10^5$ S/m, $M_s=1.0\times10^6$ A/m, $B_d=800$ mT and $\alpha=0.02$. The torkances follow from assumed efficiencies $\xi_e=0.10$ and $\xi_o=0.05$, defined by $\tau=(\hbar/2e)\,\xi\,\sigma_{\rm Pt}$, with equal signs assumed for the two torkances and the stacking order chosen to make both positive:

$$\tau_e=8.2\times10^{-11}\ \mathrm{C/m},\qquad \tau_o=4.1\times10^{-11}\ \mathrm{C/m}.$$

The second-law limit on $\tau_o$ is $1.8\times10^{-9}$ C/m, some forty times larger, so it does not constrain this film.

With $B_0=100$ mT the angular frequency is $1.76\times10^{11}\times\sqrt{0.1\times0.9}=5.28\times10^{10}$ rad/s, or 8.4 GHz. An in-plane amplitude of 1 degree, 0.01745 rad, goes with an out-of-plane amplitude one third as large, 0.00582 rad. Then

$$K_{\rm dc}=8.23\times10^{-11}\times5.28\times10^{10}\times0.01745\times0.00582=4.4\times10^{-4}\ \mathrm{A/m}.$$

A bar 10 µm wide, with its length along $\mathbf y$, carries 4.4 nA in short circuit. The sheet conductance is $12.5+1.2=13.7$ mS, so the open-circuit field has the magnitude $4.4\times10^{-4}/0.0137=0.032$ V/m, which is 32 µV over a length of 1 mm. The alternating sheet current at $\mathbf E=0$ has an amplitude of 0.046 A/m, about 100 times the direct one, because it is of first order in the angles. A nonlinear orbit with the same starting angle changes the direct current by $-8\times10^{-5}$ of its value, so the small-angle formula suffices here. This free, undamped orbit stands for one sustained by a uniform microwave field at resonance. In linear response, with the drive at the frequency given above, drive and damping change the direct current at a given in-plane amplitude by less than 0.1%; with an in-plane drive tuned to the slightly lower frequency of largest in-plane amplitude, the change is about $-0.3$%.

Such a stack can serve in spin-orbit-torque memory, where a current in the heavy metal switches the magnetic layer. The assumed damping-like efficiency corresponds to an effective field of 1.6 mT at $10^7$ A/cm² in the platinum. In a cell magnetized along the normal, a small circular orbit gives no direct current; the bar represents a test structure magnetized in the plane. For the two-term torkance used here, at fixed orbit and conductance, the voltage is proportional to $\xi_e$, whose uncertainty passes directly into the 32 µV. A real resonance measurement also breaks the assumption $\mathbf E=0$ at microwave frequency. A stray field $E_{\rm rf}$ in phase with $m_y$, acting through a magnetoresistance ratio $\rho$, is rectified to at most about $\tfrac12\rho\,\theta_{\rm in}E_{\rm rf}$. For $\rho=10^{-3}$ and $E_{\rm rf}=100$ V/m, both rough, this is 2.7% of the pumped field. At fixed orbit it grows in proportion to the stray field and would match the pumped signal near 4 kV/m. So strong a field would not leave the orbit fixed, however: at resonance its own torque would drive a precession of about 0.8 degree, or 0.6 to 1 degree once the magnetic field of the platinum current, discussed next, is added with either sign.

The other omissions can be sized with similar rough inputs. The magnetic field of the current in the platinum adds an odd torkance of 0.38 $\tau_o$, with a sign set by the stack. It leaves the direct current unchanged but moves the alternating amplitude by about a quarter. For an electron relaxation time of 0.1 ps, $\omega$ times that time is 0.005. In a lattice model of the kind used above, with $\mathbf m$ on an elliptic orbit, the direct current at this ratio departs from the prompt-response value by less than 0.5% when the relaxation rate is 0.7 of the exchange coupling, and by up to about 5% when it is 0.05 of it. The ratio alone therefore does not fix the error, and the model gives no value for the real film, where the relaxation rate is far smaller than the exchange splitting. In an open circuit the field of order $t\omega/G$ acts back on $\mathbf m$ with a torque of order $t^2\omega/G$. The even part of $t$ thereby raises the damping and the odd part lowers it, each by at most about $\gamma t^2/(M_sdG)$; the two limits added together are 0.3% of $\alpha$. The precession absorbs 107 W/m². With a heat conductivity of 20 W/(m K) and a Nernst coefficient of 1 µV/K, the resulting thermal voltage is $2\times10^{-4}$ of the pumped one. Thermal agitation of the uniform mode of the bar at 300 K is about 0.003 degree, small beside the 1 degree precession. Spin waves of short wavelength tilt $\mathbf m$ locally by far more, roughly ten to twenty degrees for an exchange stiffness of 25 to 10 pJ/m; their effect is taken to be contained in the film parameters at that temperature.

The relation fails when its premises do: if the orbit is fast against electron relaxation, if the torque is no longer linear in the field, or if strong heating takes the electrons far from equilibrium. If $\mathbf m$ varies across the film, gradients of $\mathbf m$ can enter both the torque and the current, and the uniform torkance is then not sufficient.

## Numbers as computed

```
LATTICE MODEL (hbar = e = hopping = lattice constant = 1)
norm of odd torkance: 0.04284
norm of even torkance: 0.01401
relative error, rule with t(-m): 5.6e-07
relative error, rule with t(+m): 1.902
heat cross term / total heat, run: -0.04149
heat cross term / total heat, formula: -0.04149
EQUATION OF MOTION, damping 0.3 (model units)
Onsager current minus formula: 1.8e-15
lowest heat eigenvalue at 0.99 of bound: 1.35e-02
lowest heat eigenvalue at 1.01 of bound: -1.38e-02
Pt/CoFeB FILM, inputs (rough typical)
thickness Pt, CoFeB: 5, 2 nm
conductivity Pt, CoFeB: 2.50e+06, 6.00e+05 S/m
efficiency even, odd: 0.10, 0.05
saturation magnetization: 1.0e+06 A/m
applied, effective demagnetizing field: 100, 800 mT
damping: 0.020
bar length, width: 1 mm, 10 um
RESULTS
gyromagnetic ratio: 1.7609e+11 rad/(s T)
even torkance: 8.228e-11 C/m
odd torkance: 4.114e-11 C/m
second-law limit of odd torkance: 1.764e-09 C/m
even-torque field at 1e7 A/cm2 in Pt: 1.65 mT
sheet conductance: 13.70 mS
resonance frequency: 8.407 GHz
angular frequency: 5.2826e+10 rad/s
in-plane, out-of-plane angle: 1.000, 0.3333 degree
dc sheet current, formula: 4.4132e-04 A/m
dc sheet current, nonlinear orbit: 4.4129e-04 A/m
dc from odd part / dc from even part: 1.6e-11
ac sheet current amplitude, formula: 4.5585e-02 A/m
ac sheet current amplitude, orbit: 4.5578e-02 A/m
ac / dc ratio: 103.3
short-circuit dc current of bar: 4.41 nA
open-circuit field: 3.2213e-02 V/m
open-circuit voltage of bar: 32.21 uV
NEGLECTED EFFECTS (rough inputs)
frequency x relaxation time (0.1 ps): 5.3e-03
finite-angle change of dc current: -7.9e-05
Oersted / odd torkance: 0.38
back-action damping / damping: 2.7e-03
magnetoresistance ratio, stray rf field: 1e-03, 100 V/m
rectified / pumped dc field: 0.027
absorbed power: 107.3 W/m2
heat conductivity, Nernst coefficient: 20 W/(m K), 1 uV/K
Nernst / pumped dc field: 1.7e-04
thermal angle of bar at 300 K: 2.6e-03 degree
```
